**Pseudo-atom test of 6s contraction in Hf and Au**

The program compares each real atom with a pseudo-atom lacking 4f¹⁴ and 14 protons, using the Schrödinger and Dirac equations with self-consistent local exchange. L and R denote the lanthanide and relativistic shifts of the 6s mean radius, and X is their non-additive term. The program asserts that L, R and X are negative in both atoms and that the order-averaged ratio R/L is larger in Au than in Hf. It also asserts agreement with one-electron Dirac levels, the virial relations, the 1/c² approach to the non-relativistic limit, and stability of the relativistic gold result under basis refinement. For the 4f shielding potential, it compares the potential's expectation value with an explicit double sum and the frozen energy shift with an integral along the switching path. The output gives order-averaged lanthanide and relativistic shifts of −0.361 and −0.147 Å for Hf, and −0.302 and −0.237 Å for Au. With the whole pseudo-atom potential held fixed, including the field of the original 6s density, incomplete 4f shielding greatly overestimates the contraction; self-consistent rearrangement of the electrons, 6s included, cancels most of this fixed-potential shift.

## Verification by program

```python
"""Pseudo-atom separation of lanthanide and relativistic 6s contraction.

Result under test: removing 4f14 and 14 protons from Hf and Au, with and
without relativity, gives two contractions and a non-additive term. Both
effects contract 6s, they reinforce each other, and the ratio of relativistic
to lanthanide contraction is larger in Au than in Hf.

Model: spherical Kohn-Sham atoms, local exchange only, point nuclei.
Atomic units inside: r radius, V potential, P and Q large and small radial
components, kappa the Dirac angular number, c the speed of light.
c=None means the Schroedinger equation. Orbital energies omit rest energy.
"""
import numpy as np
from scipy import constants
from scipy.interpolate import BSpline
from scipy.linalg import eigh

C_LIGHT = 1.0 / constants.fine_structure
EV = constants.physical_constants["Hartree energy in eV"][0]
ANG = constants.physical_constants["Bohr radius"][0] * 1e10


class RadialBasis:
    """B-splines on a grid that is fine near the nucleus."""

    def __init__(self, intervals, inner=8e-4, box=40.0, degree=7):
        breaks = inner * np.expm1(
            np.linspace(0, np.log1p(box / inner), intervals + 1))
        breaks[-1] = box
        knots = np.r_[[0.0] * degree, breaks, [box] * degree]
        nodes, weights = np.polynomial.legendre.leggauss(10)
        half = np.diff(breaks) / 2
        middle = (breaks[1:] + breaks[:-1]) / 2
        self.r = (middle[:, None] + half[:, None] * nodes).ravel()
        self.w = (half[:, None] * weights).ravel()
        self.box = box
        size = len(knots) - degree - 1
        splines = BSpline(knots, np.eye(size), degree)
        value, slope = splines(self.r), splines.derivative()(self.r)
        self.tables = {}
        for kappa in (-4, -3, -2, -1, 1, 2, 3):
            first = 1 if kappa == -1 else 2
            f = value[:, first:-1]
            g = slope[:, first:-1] + kappa * f / self.r[:, None]
            overlap = f.T @ (self.w[:, None] * f)
            kinetic = 0.5 * g.T @ (self.w[:, None] * g)
            self.tables[kappa] = f, g, overlap, kinetic

    def integral(self, function):
        return float(self.w @ function)

    def solve(self, kappa, count, potential, c):
        """Energies, radial densities and kinetic (virial) terms."""
        f, g, overlap, kinetic = self.tables[kappa]
        wv = (self.w * potential)[:, None]
        vmat = f.T @ (wv * f)
        if c is None:
            energy, a = eigh(kinetic + vmat, overlap,
                             subset_by_index=[0, count - 1])
            density = (f @ a) ** 2
            virial = 0.5 * self.w @ (g @ a) ** 2
            return energy, density, virial
        n = f.shape[1]
        small_v = g.T @ (wv * g) / (4 * c**2)
        zero = np.zeros((n, n))
        hamiltonian = np.block([[vmat, kinetic],
                                [kinetic, small_v - kinetic]])
        metric = np.block([[overlap, zero],
                           [zero, kinetic / (2 * c**2)]])
        energy, a = eigh(hamiltonian, metric,
                         subset_by_index=[n, n + count - 1])
        large, small = f @ a[:n], g @ a[n:] / (2 * c)
        return energy, large**2 + small**2, 2 * c**2 * self.w @ small**2

    def r_hartree(self, density, charge):
        """r times the Coulomb potential, from the radial Poisson equation."""
        f, _, _, kinetic = self.tables[-1]
        source = f.T @ (self.w * density / self.r)
        return charge * self.r / self.box + f @ np.linalg.solve(
            2 * kinetic, source)


def self_consistent_atom(basis, Z, shells, c, start=None):
    """shells[l] lists occupations from the lowest n upward."""
    r = basis.r
    channels = []
    for l, occupations in enumerate(shells):
        occ = np.array(occupations, float)
        if not len(occ):
            continue
        if c is None or l == 0:
            channels.append((-l - 1, l, occ))
        else:
            channels.append((l, l, occ * l / (2 * l + 1)))
            channels.append((-l - 1, l, occ * (l + 1) / (2 * l + 1)))
    electrons = sum(sum(s) for s in shells)
    assert electrons == Z
    if start is None:
        tf = 1 / (1 + 0.53625 * r * Z ** (1 / 3) / 0.8853) ** 2
        screen = Z - 1 - (Z - 1) * tf
    else:
        screen = start.copy()
    old_x, old_f = [], []
    converged = False
    for iteration in range(120):
        potential = (screen - Z) / r
        density, f_density = np.zeros_like(r), np.zeros_like(r)
        band, virial = 0.0, 0.0
        for kappa, l, occ in channels:
            e, rho, kin = basis.solve(kappa, len(occ), potential, c)
            density += rho @ occ
            band += e @ occ
            virial += kin @ occ
            if l == 3:
                f_density += rho @ occ
            if l == 0:
                e6s, rho6s = e[5], rho[:, 5]
        hartree = basis.r_hartree(density, electrons) / r
        exchange = -(3 * density / (4 * np.pi**2 * r**2)) ** (1 / 3)
        residual = r * (hartree + exchange) - screen
        if np.max(np.abs(residual)) < 5e-6:
            converged = True
            break
        old_x.append(screen.copy())
        old_f.append(residual.copy())
        old_x, old_f = old_x[-6:], old_f[-6:]
        update = screen + 0.3 * residual
        if iteration >= 4:
            dx = np.array([screen - x for x in old_x[:-1]]).T
            df = np.array([residual - f for f in old_f[:-1]]).T
            mix = np.linalg.lstsq(df, residual, rcond=1e-10)[0]
            update -= (dx + 0.3 * df) @ mix
        screen = update
    assert converged, "self-consistency not reached"
    total = band + basis.integral(density * (
        -potential - Z / r + 0.5 * hartree + 0.75 * exchange))
    return dict(V=potential, screen=screen, e=e6s, rho=rho6s,
                radius=basis.integral(r * rho6s), f=f_density,
                virial_error=abs(total + virial) / abs(total))


basis = RadialBasis(46)
r = basis.r

# Solver against the closed-form Dirac levels of a one-electron ion.
Z_test = 79
worst = 0.0
for kappa, index, n in ((-1, 0, 1), (-1, 5, 6), (1, 0, 2), (-3, 0, 3)):
    gamma = np.sqrt(kappa**2 - (Z_test / C_LIGHT) ** 2)
    ratio = Z_test / C_LIGHT / (n - abs(kappa) + gamma)
    exact = C_LIGHT**2 * (1 / np.sqrt(1 + ratio**2) - 1)
    found = basis.solve(kappa, index + 1, -Z_test / r, C_LIGHT)[0][index]
    worst = max(worst, abs(found / exact - 1))
assert worst < 1e-4  # finite splines meet a non-integer power at r=0
print(f"Largest relative error, Dirac one-electron levels: {worst:.1e}")

results = {}
for name, Z, d_occ, s_occ in (("Hf", 72, 2, 2), ("Au", 79, 10, 1)):
    corner = {}
    for kind, charge, f_shell in (("pseudo", Z - 14, []),
                                 ("real", Z, [14])):
        shells = [[2] * 5 + [s_occ], [6] * 4, [10, 10, d_occ], f_shell]
        nonrel = self_consistent_atom(basis, charge, shells, None)
        rel = self_consistent_atom(basis, charge, shells, C_LIGHT,
                                   nonrel["screen"])
        assert nonrel["virial_error"] < 1e-5
        assert rel["virial_error"] < 1e-4
        corner[kind, "N"], corner[kind, "D"] = nonrel, rel
        for label, atom in (("nonrel", nonrel), ("Dirac", rel)):
            print(f"{name} {kind} Z={charge} {label}: 6s radius "
                  f"{atom['radius'] * ANG:.4f} angstrom, "
                  f"energy {atom['e'] * EV:.3f} eV")
    pn, rn = corner["pseudo", "N"], corner["real", "N"]
    pd, rd = corner["pseudo", "D"], corner["real", "D"]

    def split(key):
        ln, ld = rn[key] - pn[key], rd[key] - pd[key]
        rp, rr = pd[key] - pn[key], rd[key] - rn[key]
        return ln, ld, rp, rr, ld - ln, (ln + ld) / 2, (rp + rr) / 2

    ln, ld, rp, rr, cross, lan, relat = split("radius")
    energy_split = split("e")
    assert max(ln, ld, rp, rr, cross) < 0
    assert energy_split[5] < 0 and energy_split[6] < 0

    # Unrelaxed shielding by the real 4f shell in the pseudo-atom.
    added = (basis.r_hartree(rn["f"], 14) - 14) / r
    assert np.max(added) < 1e-6
    first_order = basis.integral(pn["rho"] * added)
    kernel = np.maximum(1 / r[:, None] - 1 / r[None, :], 0)
    explicit = -(basis.w * pn["rho"]) @ kernel @ (basis.w * rn["f"])
    assert abs(explicit / first_order - 1) < 2e-3  # kink in double sum
    e_frozen, rho_frozen, _ = basis.solve(-1, 6, pn["V"] + added, None)
    frozen_radius = basis.integral(r * rho_frozen[:, 5])
    path = 0.0
    for x, weight in zip(*np.polynomial.legendre.leggauss(8)):
        rho_path = basis.solve(
            -1, 6, pn["V"] + (x + 1) / 2 * added, None)[1][:, 5]
        path += weight / 2 * basis.integral(rho_path * added)
    frozen_shift = e_frozen[5] - pn["e"]
    assert frozen_shift < 0
    assert abs(path / frozen_shift - 1) < 1e-3
    assert frozen_radius < rn["radius"] < pn["radius"]

    # Relativity acting on 6s alone, in the non-relativistic potential.
    rho_direct = basis.solve(-1, 6, rn["V"], C_LIGHT)[1][:, 5]
    direct = basis.integral(r * rho_direct)
    assert direct < rn["radius"]
    f_radius = basis.integral(r * rn["f"]) / 14
    cumulative = np.cumsum(basis.w * rn["rho"]) - basis.w * rn["rho"] / 2
    inside = np.interp(f_radius, r, cumulative)

    print(f"{name} lanthanide shift L_N, L_D: {ln * ANG:.4f}, "
          f"{ld * ANG:.4f} angstrom")
    print(f"{name} relativistic shift R_P, R_R: {rp * ANG:.4f}, "
          f"{rr * ANG:.4f} angstrom")
    print(f"{name} non-additive term X: {cross * ANG:.4f} angstrom")
    print(f"{name} total shift: {(ln + rp + cross) * ANG:.4f} angstrom")
    print(f"{name} order-averaged lanthanide shift: "
          f"{lan * ANG:.4f} angstrom = {lan:.4f} bohr")
    print(f"{name} order-averaged relativistic shift: "
          f"{relat * ANG:.4f} angstrom = {relat:.4f} bohr")
    print(f"{name} relativistic/lanthanide ratio: {relat / lan:.3f}")
    print(f"{name} averaged energy shifts, lanthanide, relativistic: "
          f"{energy_split[5] * EV:.3f}, {energy_split[6] * EV:.3f} eV")
    print(f"{name} energy non-additive term: {energy_split[4] * EV:.3f} eV")
    print(f"{name} fractional relativistic shift, pseudo, real: "
          f"{100 * rp / pn['radius']:.2f}, {100 * rr / rn['radius']:.2f} %")
    fraction_ratio = (rr / rn["radius"]) / (rp / pn["radius"])
    print(f"{name} ratio of those fractions: {fraction_ratio:.3f}; "
          f"Z-squared ratio: {(Z / (Z - 14))**2:.3f}")
    print(f"{name} nonrel 4f mean radius: {f_radius * ANG:.4f} angstrom; "
          f"6s probability inside: {100 * inside:.2f} %")
    print(f"{name} frozen-shielding 6s radius: "
          f"{frozen_radius * ANG:.4f} angstrom")
    print(f"{name} frozen-shielding energy shift: "
          f"{frozen_shift * EV:.3f} eV; self-consistent: "
          f"{energy_split[0] * EV:.3f} eV")
    print(f"{name} direct-relativity 6s radius: {direct * ANG:.4f} angstrom")
    print(f"{name} largest virial error, nonrel and Dirac: "
          f"{max(pn['virial_error'], rn['virial_error']):.1e}, "
          f"{max(pd['virial_error'], rd['virial_error']):.1e}")
    results[name] = dict(ratio=relat / lan, N=rn, D=rd)

assert results["Au"]["ratio"] > results["Hf"]["ratio"]

# The Dirac radius must approach the Schroedinger radius as 1/c squared.
gold = results["Au"]["N"]
shifts = []
for factor in (10, 20):
    rho_limit = basis.solve(-1, 6, gold["V"], factor * C_LIGHT)[1][:, 5]
    shifts.append(basis.integral(r * rho_limit) - gold["radius"])
limit_ratio = shifts[0] / shifts[1]
assert abs(limit_ratio / 4 - 1) < 0.03  # higher powers of 1/c remain
print(f"Au radius-shift ratio when c goes from 10 to 20 times: "
      f"{limit_ratio:.3f}")

# A finer basis must leave the relativistic gold result unchanged.
fine = RadialBasis(58, inner=4e-4)
gold_shells = [[2] * 5 + [1], [6] * 4, [10, 10, 10], [14]]
start = np.interp(fine.r, r, results["Au"]["D"]["screen"])
refined = self_consistent_atom(fine, 79, gold_shells, C_LIGHT, start)
radius_change = abs(refined["radius"] - results["Au"]["D"]["radius"])
energy_change = abs(refined["e"] - results["Au"]["D"]["e"])
assert radius_change < 5e-4 and energy_change < 1e-4
print(f"Au change on basis refinement: {radius_change * ANG:.1e} angstrom, "
      f"{energy_change * EV:.1e} eV")
print("all assertions hold")
```

Running it gives:

```
Largest relative error, Dirac one-electron levels: 1.6e-06
Hf pseudo Z=58 nonrel: 6s radius 2.3541 angstrom, energy -3.042 eV
Hf pseudo Z=58 Dirac: 6s radius 2.2431 angstrom, energy -3.306 eV
Hf real Z=72 nonrel: 6s radius 2.0286 angstrom, energy -3.671 eV
Hf real Z=72 Dirac: 6s radius 1.8460 angstrom, energy -4.382 eV
Hf lanthanide shift L_N, L_D: -0.3256, -0.3971 angstrom
Hf relativistic shift R_P, R_R: -0.1110, -0.1826 angstrom
Hf non-additive term X: -0.0716 angstrom
Hf total shift: -0.5081 angstrom
Hf order-averaged lanthanide shift: -0.3614 angstrom = -0.6829 bohr
Hf order-averaged relativistic shift: -0.1468 angstrom = -0.2774 bohr
Hf relativistic/lanthanide ratio: 0.406
Hf averaged energy shifts, lanthanide, relativistic: -0.853, -0.488 eV
Hf energy non-additive term: -0.447 eV
Hf fractional relativistic shift, pseudo, real: -4.72, -9.00 %
Hf ratio of those fractions: 1.909; Z-squared ratio: 1.541
Hf nonrel 4f mean radius: 0.3454 angstrom; 6s probability inside: 0.57 %
Hf frozen-shielding 6s radius: 1.2860 angstrom
Hf frozen-shielding energy shift: -10.092 eV; self-consistent: -0.629 eV
Hf direct-relativity 6s radius: 1.7651 angstrom
Hf largest virial error, nonrel and Dirac: 6.4e-08, 2.4e-07
Au pseudo Z=65 nonrel: 6s radius 2.0721 angstrom, energy -2.851 eV
Au pseudo Z=65 Dirac: 6s radius 1.8741 angstrom, energy -3.507 eV
Au real Z=79 nonrel: 6s radius 1.8089 angstrom, energy -3.495 eV
Au real Z=79 Dirac: 6s radius 1.5325 angstrom, energy -5.068 eV
Au lanthanide shift L_N, L_D: -0.2632, -0.3416 angstrom
Au relativistic shift R_P, R_R: -0.1980, -0.2764 angstrom
Au non-additive term X: -0.0784 angstrom
Au total shift: -0.5396 angstrom
Au order-averaged lanthanide shift: -0.3024 angstrom = -0.5715 bohr
Au order-averaged relativistic shift: -0.2372 angstrom = -0.4483 bohr
Au relativistic/lanthanide ratio: 0.784
Au averaged energy shifts, lanthanide, relativistic: -1.103, -1.114 eV
Au energy non-additive term: -0.918 eV
Au fractional relativistic shift, pseudo, real: -9.56, -15.28 %
Au ratio of those fractions: 1.599; Z-squared ratio: 1.477
Au nonrel 4f mean radius: 0.2577 angstrom; 6s probability inside: 0.51 %
Au frozen-shielding 6s radius: 1.1684 angstrom
Au frozen-shielding energy shift: -9.627 eV; self-consistent: -0.644 eV
Au direct-relativity 6s radius: 1.4681 angstrom
Au largest virial error, nonrel and Dirac: 4.8e-08, 6.7e-07
Au radius-shift ratio when c goes from 10 to 20 times: 4.000
Au change on basis refinement: 7.4e-07 angstrom, 1.0e-05 eV
all assertions hold
```
